# Restricted Hartree-Fock error for a dissociated two-site Hubbard bond: verification in Python

```python
# Result under test: for two electrons on a two-site Hubbard bond, the lowest
# restricted Hartree-Fock (RHF) energy at vanishing hopping lies above the exact
# energy by (U^2 - D^2)/(2U) when 0 <= D < U, and by zero when D >= U.
# M, L : metal and ligand sites, with site energies +D/2 and -D/2
# U    : on-site repulsion;  t : hopping;  V : intersite interaction
# x    : ligand electron number minus one in the RHF state
# Energy zero: separated neutral fragments. Energies in eV, distances in nm.
import numpy as np
from scipy.optimize import minimize_scalar
from scipy import constants as const

# Fermion operators in the full 16-dimensional Fock space (Jordan-Wigner).
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
unit = np.eye(2)


def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else (lower if k == mode else unit)
        result = np.kron(result, factor)
    return result


m_up, m_dn, l_up, l_dn = [annihilator(k) for k in range(4)]
num = [a.T @ a for a in (m_up, m_dn, l_up, l_dn)]
n_m, n_l = num[0] + num[1], num[2] + num[3]
double_m, double_l = num[0] @ num[1], num[2] @ num[3]
hop = m_up.T @ l_up + m_dn.T @ l_dn
hop = hop + hop.T
identity = np.eye(16)
pair_sector = np.where(np.abs(np.diag(n_m + n_l) - 2) < 1e-12)[0]
vacuum = identity[:, 0]


def hamiltonian(U_m, U_l, D, t, V=0.0):
    return (0.5 * D * (n_m - n_l) + U_m * double_m + U_l * double_l
            - t * hop + V * (n_m - identity) @ (n_l - identity))


def spectrum(H):
    return np.linalg.eigvalsh(H[np.ix_(pair_sector, pair_sector)])


def determinant(angle_up, angle_dn):
    make_up = np.cos(angle_up) * m_up.T + np.sin(angle_up) * l_up.T
    make_dn = np.cos(angle_dn) * m_dn.T + np.sin(angle_dn) * l_dn.T
    return make_up @ (make_dn @ vacuum)


def mean(operator, state):
    return state @ operator @ state


def rhf(H):
    fit = minimize_scalar(lambda a: mean(H, determinant(a, a)),
                          bounds=(0.0, np.pi / 2), method="bounded",
                          options={"xatol": 1e-11, "maxiter": 500})
    return fit.fun, determinant(fit.x, fit.x), fit.x


def limit_formula(U, D):
    return (U**2 - D**2) / (2 * U) if D < U else 0.0


# Dissociation error from diagonalization and determinant minimization.
tiny = 1e-6
largest_deviation = 0.0
for U, D in [(8, 0), (8, 2), (8, 6), (5, 4.5), (3, 1), (8, 9), (4, 7)]:
    H = hamiltonian(U, U, D, tiny)
    exact = spectrum(H)[0]
    assert abs(exact - min(0.0, U - D)) < 1e-9
    error = rhf(H)[0] - exact
    deviation = abs(error - limit_formula(U, D))
    # the hopping itself can shift the RHF energy by at most 2*tiny
    assert deviation < 3 * tiny
    largest_deviation = max(largest_deviation, deviation)

# Energy function of the shared orbital at finite hopping.
for angle in (0.2, 0.7, 1.3):
    state = determinant(angle, angle)
    x = mean(n_l, state) - 1
    closed = -2 * 1.7 * np.sqrt(1 - x**2) - 2 * x + 8 * (1 + x**2) / 2
    assert abs(mean(hamiltonian(8, 8, 2, 1.7), state) - closed) < 1e-12

# Linear RHF shift and quadratic exact shift at small hopping.
small = 1e-3
for U, D in [(8, 2), (8, 6), (3, 1)]:
    H = hamiltonian(U, U, D, small)
    rhf_shift = rhf(H)[0] - limit_formula(U, D)
    assert abs(rhf_shift + 2 * small * np.sqrt(1 - (D / U)**2)) < 5 * small**2
    second_order = -4 * small**2 * U / (U**2 - D**2)
    assert abs(spectrum(H)[0] / second_order - 1) < 1e-4

# Intersite interaction acts as a reduction of U in the two-electron space.
with_V = spectrum(hamiltonian(8, 8, 2, 1.3, V=2.7))
reduced_U = spectrum(hamiltonian(5.3, 5.3, 2, 1.3))
assert np.allclose(with_V, reduced_U, atol=1e-11)

# Unequal repulsions: only the two ion-pair energies matter.
for U_m, U_l, D in [(6, 10, 2), (7, 9, 3), (9, 6, 1)]:
    pair_1, pair_2 = U_l - D, U_m + D
    energy = rhf(hamiltonian(U_m, U_l, D, tiny))[0]
    assert abs(energy - pair_1 * pair_2 / (pair_1 + pair_2)) < 3 * tiny

# Worked example.
U, D = 8.0, 2.0
t_bond, R_bond, decay = 2.0, 0.20, 0.08
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
H_far = hamiltonian(U, U, D, tiny)
E_limit, far_state, far_angle = rhf(H_far)
x_far = mean(n_l, far_state) - 1
weight_l, weight_m = mean(double_l, far_state), mean(double_m, far_state)
assert abs(x_far - D / U) < 1e-5
assert abs(weight_l - ((1 + D / U) / 2)**2) < 1e-5
assert abs(weight_m - ((1 - D / U) / 2)**2) < 1e-5
assert abs(weight_l * (U - D) + weight_m * (U + D) - E_limit) < 1e-5
level_m = D / 2 + U * np.cos(far_angle)**2
level_l = -D / 2 + U * np.sin(far_angle)**2
assert abs(level_m - U / 2) < 1e-4 and abs(level_l - U / 2) < 1e-4
ionic_end = mean(H_far, determinant(np.pi / 2, np.pi / 2))
assert abs(ionic_end - E_limit - (U - D)**2 / (2 * U)) < 3 * tiny

# The minimizing orbital solves the self-consistent Fock problem.
angle = rhf(hamiltonian(U, U, D, 0.1))[2]
orbital = np.array([np.cos(angle), np.sin(angle)])
fock = np.array([[D / 2 + U * orbital[0]**2, -0.1],
                 [-0.1, -D / 2 + U * orbital[1]**2]])
lowest = np.linalg.eigh(fock)[1][:, 0]
assert np.linalg.norm(orbital - lowest * np.sign(lowest @ orbital)) < 1e-4

# Different orbitals for the two spins remove the error at dissociation.
angles = np.linspace(0, np.pi / 2, 31)
E_uhf = min(mean(H_far, determinant(a, b)) for a in angles for b in angles)
assert abs(E_uhf - spectrum(H_far)[0]) < 3 * tiny


def curve_point(R):
    V = U / np.sqrt(1 + (U * R / coulomb)**2)
    t = t_bond * np.exp(-(R - R_bond) / decay)
    H = hamiltonian(U, U, D, t, V)
    return V, t, spectrum(H)[0], rhf(H)[0]


distances = [0.20, 0.30, 0.40, 0.60, 1.00, 2.00, 10.00]
curve = [curve_point(R) for R in distances]
V_last, _, exact_last, rhf_last = curve[-1]
tail = -V_last * (1 + (D / U)**2) / 2
assert abs(rhf_last - exact_last - limit_formula(U, D) - tail) < 2e-4

exact_bond = -curve[0][2]
rhf_own_limit = E_limit - curve[0][3]
rhf_true_fragments = -curve[0][3]
to_kJ = const.e * const.N_A / 1000

# Sizes of neglected effects.
E_unequal = rhf(hamiltonian(6, 10, D, tiny))[0]
U_frozen = 10.0
E_frozen = rhf(hamiltonian(U_frozen, U_frozen, D, tiny))[0]
at_1nm = curve[distances.index(1.00)]
error_1nm = at_1nm[3] - at_1nm[2]
temperature = 600.0
kT = const.k * temperature / const.e
degeneracy = int(np.sum(np.abs(spectrum(hamiltonian(U, U, D, 0))) < 1e-10))
assert degeneracy == 4

print(f"Repulsion U = {U:.2f} eV; offset D = {D:.2f} eV")
print(f"Bonded hopping = {t_bond:.2f} eV at R = {R_bond:.2f} nm")
print(f"Hopping decay length = {decay:.2f} nm")
print(f"Coulomb constant e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"Ion pair M+L- energy = {U - D:.2f} eV")
print(f"Ion pair M-L+ energy = {U + D:.2f} eV")
print(f"Exact dissociated energy = {abs(spectrum(H_far)[0]):.4f} eV")
print(f"RHF dissociated energy, minimized = {E_limit:.4f} eV")
print(f"RHF limit from formula = {limit_formula(U, D):.4f} eV")
print(f"RHF limit converted = {E_limit * to_kJ:.1f} kJ/mol")
print(f"Largest formula deviation, 7 cases = {largest_deviation:.1e} eV")
print(f"RHF excess electron number on L, x = {x_far:.4f}")
print(f"RHF weight of M+L- = {weight_l:.4f}")
print(f"RHF weight of M-L+ = {weight_m:.4f}")
print(f"RHF total ionic weight = {weight_l + weight_m:.4f}")
print(f"Fock levels at the limit: M {level_m:.4f}, L {level_l:.4f} eV")
print(f"Fully ionic end point x=1 = {ionic_end:.4f} eV")
print(f"Unrestricted HF dissociated energy = {abs(E_uhf):.4f} eV")
print("R(nm)   V(eV)     t(eV)     exact(eV)  RHF(eV)  error(eV)")
for R, (V, t, exact, mean_field) in zip(distances, curve):
    print(f"{R:5.2f}  {V:7.4f}  {t:9.2e}  {exact:9.4f}"
          f"  {mean_field:8.4f}  {mean_field - exact:8.4f}")
print(f"Exact electronic bond strength = {exact_bond:.4f} eV")
print(f"RHF bond strength, own limit = {rhf_own_limit:.4f} eV")
print(f"RHF bond strength, true fragments = {rhf_true_fragments:.4f} eV")
print(f"Own-limit overestimate = {rhf_own_limit - exact_bond:.4f} eV")
print(f"True-fragment underestimate = "
      f"{exact_bond - rhf_true_fragments:.4f} eV")
print(f"Limit for U_M=6, U_L=10 eV, same D = {E_unequal:.4f} eV")
print(f"Limit for frozen-orbital U={U_frozen:.0f} eV = {E_frozen:.4f} eV")
print(f"Shift from frozen-orbital U = {E_frozen - E_limit:.4f} eV")
print(f"Error still missing at 1 nm = {E_limit - error_1nm:.4f} eV")
print(f"Degenerate neutral spin states = {degeneracy}")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"Spin-entropy term kT ln 4 = {kT * np.log(degeneracy):.4f} eV")
print("OK")
```

It prints:

```
Repulsion U = 8.00 eV; offset D = 2.00 eV
Bonded hopping = 2.00 eV at R = 0.20 nm
Hopping decay length = 0.08 nm
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
Ion pair M+L- energy = 6.00 eV
Ion pair M-L+ energy = 10.00 eV
Exact dissociated energy = 0.0000 eV
RHF dissociated energy, minimized = 3.7500 eV
RHF limit from formula = 3.7500 eV
RHF limit converted = 361.8 kJ/mol
Largest formula deviation, 7 cases = 2.0e-06 eV
RHF excess electron number on L, x = 0.2500
RHF weight of M+L- = 0.3906
RHF weight of M-L+ = 0.1406
RHF total ionic weight = 0.5312
Fock levels at the limit: M 4.0000, L 4.0000 eV
Fully ionic end point x=1 = 6.0000 eV
Unrestricted HF dissociated energy = 0.0000 eV
R(nm)   V(eV)     t(eV)     exact(eV)  RHF(eV)  error(eV)
 0.20   5.3516   2.00e+00    -3.1394   -2.9726    0.1668
 0.30   4.1159   5.73e-01    -0.3930    0.4022    0.7952
 0.40   3.2829   1.64e-01    -0.0276    1.6349    1.6626
 0.60   2.2987   1.35e-02    -0.0001    2.4746    2.4747
 1.00   1.4172   9.08e-05    -0.0000    2.9874    2.9874
 2.00   0.7171   3.38e-10    -0.0000    3.3668    3.3668
10.00   0.1440   1.26e-53    -0.0000    3.6734    3.6734
Exact electronic bond strength = 3.1394 eV
RHF bond strength, own limit = 6.7226 eV
RHF bond strength, true fragments = 2.9726 eV
Own-limit overestimate = 3.5832 eV
True-fragment underestimate = 0.1668 eV
Limit for U_M=6, U_L=10 eV, same D = 4.0000 eV
Limit for frozen-orbital U=10 eV = 4.8000 eV
Shift from frozen-orbital U = 1.0500 eV
Error still missing at 1 nm = 0.7626 eV
Degenerate neutral spin states = 4
kT at 600 K = 0.0517 eV
Spin-entropy term kT ln 4 = 0.0717 eV
OK
```
